# Surface temperature of a point-heated film on a substrate by images: test program

```python
"""Point heater on a film (thickness d, conductivity k1) perfectly bonded to a
half-space (conductivity k2), top surface adiabatic. Result under test:
  T(r) = P/(2 pi k1) [1/r + 2 sum_{n>=1} R^n / sqrt(r^2 + (2 n d)^2)],
  R = (k1-k2)/(k1+k2).
P: power; r: distance along the surface; T: rise above the distant temperature.
Tests use lengths in units of d and temperatures in units of P/(2 pi k1 d);
kappa = k1/k2. In these units a = dot radius.
"""
import numpy as np
from scipy.constants import pi, nano, micro, milli
from scipy.integrate import quad
from scipy.special import j0, k0
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu


def reflection(kappa):
    return (kappa - 1) / (kappa + 1)


def partial_sums(r, R, count=4000):
    n = np.arange(1, count + 1)
    terms = 2 * R**n / np.sqrt(r**2 + 4.0 * n**2)
    return 1 / r + np.concatenate([[0.0], np.cumsum(terms)])


def surface_series(r, R):
    return partial_sums(r, R)[-1]


def field_series(r, z, R):
    n = np.arange(0, 4001)
    down = R**n / np.sqrt(r**2 + (z + 2.0 * n)**2)
    if z > 1:
        return (1 + R) * down.sum()
    m = n[1:]
    return down.sum() + (R**m / np.sqrt(r**2 + (z - 2.0 * m)**2)).sum()


def surface_response(x, kappa, contact, air):
    """Solve the boundary equations at one radial wavenumber x.
    Unknowns: falling film wave, rising film wave (scaled), substrate wave."""
    e = np.exp(-x)
    matrix = np.array([[1 + air, (air - 1) * e, 0],
                       [e, -1, -1 / kappa],
                       [e, 1, -1 - contact * x / kappa]])
    falling, rising, _ = np.linalg.solve(matrix, [1.0, 0.0, 0.0])
    return falling + rising * e


def surface_quadrature(r, kappa, contact=0.0, air=0.0, a=0.0):
    """Surface temperature by quadrature; a > 0 spreads the heat over a dot."""
    limit = 1 / (1 + air)
    if a == 0:
        bare = 1 / r
    else:
        bare = np.arcsin(min(1.0, a / max(r, 1e-12))) / a

    def integrand(x):
        change = surface_response(x, kappa, contact, air) - limit
        return change * j0(x * r) * np.sinc(x * a / pi)
    smooth = quad(integrand, 0, 22, epsabs=1e-11, epsrel=1e-10, limit=300)[0]
    return limit * bare + smooth


def finite_volume(kappa, a, outer=3000.0, growth=1.06, n_dot=12):
    """Heat equation on an axisymmetric grid, isothermal dot of radius a."""
    inner = a * np.sin(0.5 * pi * np.arange(n_dot + 1) / n_dot)
    first = inner[-1] - inner[-2]

    def grow(start, step, stop):
        edges = [start]
        while edges[-1] < stop:
            edges.append(edges[-1] + step)
            step *= growth
        return np.array(edges)
    r = np.concatenate([inner[:-1], grow(a, first, outer)])
    film = grow(0.0, first, 1.0)
    film /= film[-1]
    z = np.concatenate([film[:-1], grow(1.0, film[-1] - film[-2], outer)])
    rc, zc = (r[1:] + r[:-1]) / 2, (z[1:] + z[:-1]) / 2
    dz, area = np.diff(z), pi * np.diff(r**2)
    k = np.where(zc < 1, 1.0, 1 / kappa)
    nr, nz = len(rc), len(zc)
    index = np.arange(nr * nz).reshape(nr, nz)
    dot = nr * nz
    radial = np.outer(2 * pi * r[1:-1] / np.diff(rc), k * dz)
    half = dz / (2 * k)
    vertical = np.outer(area, 1 / (half[1:] + half[:-1]))
    p = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel(),
                        np.full(n_dot, dot)])
    q = np.concatenate([index[1:].ravel(), index[:, 1:].ravel(),
                        index[:n_dot, 0]])
    g = np.concatenate([radial.ravel(), vertical.ravel(),
                        area[:n_dot] / half[0]])
    links = coo_matrix((g, (p, q)), shape=(dot + 1, dot + 1)).tocsr()
    links = links + links.T
    ground = np.zeros(dot + 1)
    ground[index[-1]] += 2 * pi * r[-1] * k * dz / (r[-1] - rc[-1])
    ground[index[:, -1]] += area / half[-1]
    diagonal = np.asarray(links.sum(axis=1)).ravel() + ground
    system = (diags(diagonal) - links).tocsc()
    source = np.zeros(dot + 1)
    source[dot] = 2 * pi
    solver = splu(system, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                  options=dict(SymmetricMode=True))
    T = solver.solve(source)
    return T[dot], rc, zc, T[:dot].reshape(nr, nz)


# Example inputs (rough typical values for silicon dioxide on silicon)
k_film, k_sub = 1.4, 140.0            # W/(m K)
d, dot_radius, power = 300 * nano, 100 * nano, 10 * micro
kappa = k_film / k_sub
R = reflection(kappa)
unit = power / (2 * pi * k_film * d)  # K
a = dot_radius / d

# Series against quadrature of the numerically solved boundary equations
worst_quad = 0.0
for contrast in (kappa, 0.3, 3.0, 50.0):
    for r in (0.3, 1.0, 3.0):
        s = surface_series(r, reflection(contrast))
        worst_quad = max(worst_quad,
                         abs(surface_quadrature(r, contrast) / s - 1))
assert worst_quad < 1e-6

# Series against the finite-volume solution, small dot standing for a point;
# tolerance covers the grid error and the finite dot (about one per cent)
worst_surface = worst_inside = 0.0
for contrast in (kappa, 3.0):
    _, rc, zc, T = finite_volume(contrast, 0.1)
    Rc = reflection(contrast)
    for r in (0.6, 1.0, 2.0, 3.0):
        i = np.argmin(abs(rc - r))
        error = abs(T[i, 0] / surface_series(rc[i], Rc) - 1)
        worst_surface = max(worst_surface, error)
    for r, z in ((0.6, 0.5), (0.4, 1.5), (2.0, 3.0)):
        i, j = np.argmin(abs(rc - r)), np.argmin(abs(zc - z))
        error = abs(T[i, j] / field_series(rc[i], zc[j], Rc) - 1)
        worst_inside = max(worst_inside, error)
assert worst_surface < 0.02 and worst_inside < 0.02

# Isothermal dot: half-space value, outside field, and shift by the images
dot_half, rc, zc, T = finite_volume(1.0, a)
dot_layer = finite_volume(kappa, a)[0]
dot_formula = pi / (2 * a) + np.log((1 + kappa) / 2)
i = np.argmin(abs(rc - 2 * a))
assert abs(dot_half / (pi / (2 * a)) - 1) < 0.02
assert abs(T[i, 0] / (np.arcsin(a / rc[i]) / a) - 1) < 0.02
# the uniform-shift formula omits terms of relative order (a/2d)^2
assert abs((dot_layer - dot_half) / np.log((1 + kappa) / 2) - 1) < 0.04
assert abs(dot_layer / dot_formula - 1) < 0.02

# Near and far limits
for contrast, far in ((kappa, 30.0), (3.0, 200.0)):
    Rc = reflection(contrast)
    near_shift = surface_series(0.01, Rc) - 100
    assert abs(near_shift - np.log((1 + contrast) / 2)) < 1e-4
    excess = (surface_series(far, Rc) * far / contrast - 1) * far**2
    assert abs(excess / (1 - contrast**2) - 1) < 0.02

# Perfect sink: averaged alternating sums against the Bessel sum
modes = (np.arange(400) + 0.5) * pi


def perfect_sink(r):
    return 2 * k0(modes * r).sum()


for r in (0.3, 1.0, 2.0):
    sums = partial_sums(r, -1.0)
    assert abs(0.5 * (sums[-1] + sums[-2]) - perfect_sink(r)) < 1e-6
sums = partial_sums(0.01, -1.0)
assert abs(0.5 * (sums[-1] + sums[-2]) - 100 + np.log(2)) < 1e-4

# Truncation bounds
N = np.arange(0, 200)
for Rc in (R, 0.5, 0.9):
    sums = partial_sums(1.0, Rc)
    omitted = 2 * abs(Rc)**(N + 1) / np.sqrt(1 + 4.0 * (N + 1)**2)
    bound = omitted if Rc < 0 else omitted / (1 - Rc)
    assert np.all(abs(sums[N] - sums[-1]) <= bound + 1e-13)

print(f"film, substrate conductivity: {k_film}, {k_sub} W/(m K)")
print(f"film thickness, dot radius: {d/nano:.0f}, {dot_radius/nano:.0f} nm")
print(f"power: {power/micro:.1f} uW")
print(f"k1/k2 = {kappa:.4f}, reflection coefficient R = {R:.5f}")
print(f"temperature unit P/(2 pi k1 d) = {unit:.4f} K")
print("surface rise in mK: r(nm), oxide only, layered, sink, silicon only")
for r_nm in (200, 300, 600, 1000, 3000):
    r = r_nm * nano / d
    values = (1 / r, surface_series(r, R), perfect_sink(r), kappa / r)
    print(f"  {r_nm:5d} " + " ".join(f"{v*unit/milli:10.4f}" for v in values))
sums = partial_sums(1.0, R)
print("partial sums at r = 300 nm: N, plain (K), mean of N and N+1 (K)")
for count in (0, 1, 2, 5, 10):
    mean = 0.5 * (sums[count] + sums[count + 1])
    print(f"  {count:3d} {sums[count]*unit:9.5f} {mean*unit:9.5f}")
omitted = unit * 2 * abs(R)**(N + 1) / np.sqrt(1 + 4.0 * (N + 1)**2)
print(f"terms for omitted term < 0.01 K: {np.argmax(omitted < 0.01)}")
dot_self = power / (4 * k_film * dot_radius)
dot_T = dot_formula * unit
print(f"dot on oxide half-space: {dot_self:.3f} K")
print(f"image shift of dot: {unit*np.log((1+kappa)/2):.3f} K")
print(f"dot temperature rise, formula: {dot_T:.3f} K")
print(f"dot temperature rise, finite volume: {dot_layer*unit:.3f} K")
print(f"dot thermal resistance: {dot_T/(power/micro):.3f} K/uW")
print(f"worst deviation, series vs quadrature: {worst_quad:.1e}")
print(f"worst deviation, surface vs grid: {100*worst_surface:.2f} %")
print(f"worst deviation, interior vs grid: {100*worst_inside:.2f} %")

# Neglected effects, rough inputs
boundary = 5e-9                       # oxide-silicon, m^2 K/W
dot_contact = 1e-8                    # metal-oxide, m^2 K/W
free_path = 300 * nano                # phonons in silicon
k_air = 0.026                         # W/(m K)
slope = 1e-3                          # relative rise of k_film per K
wafer = 500 * micro
heat_capacity = 1.65e6                # oxide, J/(m^3 K)
ballistic = 4 * free_path / (3 * k_sub)
print(f"rough boundary resistance: {boundary:.1e} m2K/W")
print(f"rough dot contact resistance: {dot_contact:.1e} m2K/W")
print(f"rough phonon free path: {free_path/nano:.0f} nm")
print(f"ballistic resistance: {ballistic:.2e} m2K/W")
print(f"rough air conductivity: {k_air} W/(m K)")
print("changes in %: at dot, at 300 nm, at 1000 nm")
scale = k_film / d
cases = (("oxide-silicon boundary", dict(contact=boundary * scale)),
         ("ballistic phonons", dict(contact=ballistic * scale)),
         ("still air above", dict(air=k_air / k_film)))
places = (0.0, 1.0, 1000 * nano / d)
base = [surface_quadrature(r, kappa, a=a) for r in places]
for name, change in cases:
    new = [surface_quadrature(r, kappa, a=a, **change) for r in places]
    print(f"  {name}: " + ", ".join(
        f"{100*(n/b-1):+.2f}" for n, b in zip(new, base)))
size = [100 * (b / surface_series(r, R) - 1)
        for r, b in zip(places[1:], base[1:])]
print(f"finite dot vs point, 300, 1000 nm: {size[0]:+.2f}, {size[1]:+.2f} %")
contact_rise = power * dot_contact / (pi * dot_radius**2)
print(f"dot contact adds at least: {contact_rise:.2f} K")
kirchhoff = (np.sqrt(1 + 2 * slope * dot_T) - 1) / slope
print(f"oxide k(T), rough slope {slope:.0e} per K: {kirchhoff-dot_T:+.3f} K")
base_shift = -power * np.log(2) / (2 * pi * k_sub * wafer)
print(f"cooled base at {wafer/micro:.0f} um: {base_shift/milli:+.4f} mK")
print(f"rough oxide heat capacity: {heat_capacity:.2e} J/(m3 K)")
print(f"film diffusion time: {d**2*heat_capacity/k_film/micro:.3f} us")
print("PASS")
```

It prints:

```
film, substrate conductivity: 1.4, 140.0 W/(m K)
film thickness, dot radius: 300, 100 nm
power: 10.0 uW
k1/k2 = 0.0100, reflection coefficient R = -0.98020
temperature unit P/(2 pi k1 d) = 3.7894 K
surface rise in mK: r(nm), oxide only, layered, sink, silicon only
    200  5684.1051  3266.2725  3231.7004    56.8411
    300  3789.4034  1549.9063  1518.5567    37.8940
    600  1894.7017   245.0236   223.8875    18.9470
   1000  1136.8210    34.2600    21.6111    11.3682
   3000   378.9403     3.8304     0.0004     3.7894
partial sums at r = 300 nm: N, plain (K), mean of N and N+1 (K)
    0   3.78940   2.12829
    1   0.46717   1.35020
    2   2.23323   1.64653
    5   1.24525   1.52435
   10   1.69561   1.55752
terms for omitted term < 0.01 K: 78
dot on oxide half-space: 17.857 K
image shift of dot: -2.589 K
dot temperature rise, formula: 15.268 K
dot temperature rise, finite volume: 15.412 K
dot thermal resistance: 1.527 K/uW
worst deviation, series vs quadrature: 4.0e-14
worst deviation, surface vs grid: 0.85 %
worst deviation, interior vs grid: 0.09 %
rough boundary resistance: 5.0e-09 m2K/W
rough dot contact resistance: 1.0e-08 m2K/W
rough phonon free path: 300 nm
ballistic resistance: 2.86e-09 m2K/W
rough air conductivity: 0.026 W/(m K)
changes in %: at dot, at 300 nm, at 1000 nm
  oxide-silicon boundary: +0.37, +2.30, +7.22
  ballistic phonons: +0.22, +1.32, +4.08
  still air above: -1.69, -0.86, +6.55
finite dot vs point, 300, 1000 nm: +5.70, +2.99 %
dot contact adds at least: 3.18 K
oxide k(T), rough slope 1e-03 per K: -0.115 K
cooled base at 500 um: -0.0158 mK
rough oxide heat capacity: 1.65e+06 J/(m3 K)
film diffusion time: 0.106 us
PASS
```
